# Thermal electrons able to absorb an intervalley phonon in two dimensions: a program that tests the result

```python
"""
Result under test: for a Maxwellian gas in one parabolic 2D subband, the
fraction of electrons able to absorb a phonon into a higher valley is
    F_abs = exp(-(splitting - phonon) / kT),   splitting > phonon.
splitting: upper minus lower subband bottom; phonon: phonon energy;
kT: thermal energy. Energies are in meV, measured from the lower bottom.
The tests use k-space sums, energy-conserving double sums and quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

splitting = 200.0
phonon = 47.0
temperature = 300.0
meV = 1e-3 * const.e
k_meV = const.k / meV
kT = k_meV * temperature
threshold = splitting - phonon
threshold_em = splitting + phonon
x = threshold / kT
F_abs = np.exp(-x)
F_em = np.exp(-threshold_em / kT)
N = 1.0 / np.expm1(phonon / kT)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Direct sum over k states in one quadrant, with unequal masses
mx, my = 0.3 * const.m_e, 0.6 * const.m_e
dk = 1.5e6
E_max = 600.0
kx_max = np.sqrt(2 * mx * E_max * meV) / const.hbar
ky_max = np.sqrt(2 * my * E_max * meV) / const.hbar
kx = (np.arange(int(kx_max / dk)) + 0.5) * dk
ky = (np.arange(int(ky_max / dk)) + 0.5) * dk
E_k = (const.hbar**2 * kx[:, None]**2 / (2 * mx)
       + const.hbar**2 * ky[None, :]**2 / (2 * my)) / meV
dos_formula = np.sqrt(mx * my) / (np.pi * const.hbar**2)
for low, high in ((0.0, 100.0), (100.0, 200.0), (200.0, 300.0)):
    count = np.count_nonzero((E_k >= low) & (E_k < high))
    dos_count = 8 * count * dk**2 / (2 * np.pi)**2 / ((high - low) * meV)
    assert close(dos_count, dos_formula, 3e-3)
weight = np.exp(-E_k / kT)
F_grid = weight[E_k + phonon >= splitting].sum() / weight.sum()
F_em_grid = weight[E_k - phonon >= splitting].sum() / weight.sum()
# Tolerances cover the jagged edge of the discrete k-space ellipse
assert close(F_grid, F_abs, 3e-3)
assert close(F_em_grid, F_em, 5e-3)

# Phonon occupation from the oscillator levels
levels = np.arange(400)
level_weight = np.exp(-levels * phonon / kT)
N_sum = (levels * level_weight).sum() / level_weight.sum()
assert close(N_sum, N, 1e-10)

# Mean rates from double energy sums; delta function has 1 meV width
step, width = 0.25, 1.0
E_low = np.arange(0.0, 600.0, step) + step / 2
E_up = np.arange(splitting, 700.0, step) + step / 2


def delta(energy):
    return np.exp(-energy**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


w_low = np.exp(-E_low / kT)
w_up = np.exp(-E_up / kT)
difference = E_up[None, :] - E_low[:, None]
kernel = delta(difference - phonon)
up_abs = N_sum * (w_low @ kernel).sum() * step**2 / kT
down_em = (N_sum + 1) * (kernel @ w_up).sum() * step**2 / kT
kernel = delta(difference + phonon)
up_em = (N_sum + 1) * (w_low @ kernel).sum() * step**2 / kT
# The finite width shifts each thermal average by less than 0.1 percent
assert close(up_abs, N * F_abs, 2e-3)
assert close(up_em, (N + 1) * F_em, 2e-3)
assert close(up_abs / up_em, np.exp(phonon / kT), 4e-3)
assert close(up_abs, down_em, 4e-3)


def integral(function, start):
    return quad(function, start, start + 60.0, epsabs=0, epsrel=1e-10,
                limit=200)[0]


# Three-dimensional gas
F_3d = erfc(np.sqrt(x)) + 2 * np.sqrt(x / np.pi) * np.exp(-x)
tail_3d = integral(lambda e: np.sqrt(e) * np.exp(-e), x)
all_3d = integral(lambda e: np.sqrt(e) * np.exp(-e), 0.0)
assert close(tail_3d / all_3d, F_3d, 1e-7)

# Fermi statistics in two dimensions
F_fermi = {}
for eta in (-3.0, 0.0):
    F_fermi[eta] = np.log1p(np.exp(eta - x)) / np.log1p(np.exp(eta))
    occupied = lambda e: 1.0 / (np.exp(e - eta) + 1.0)
    ratio = integral(occupied, x) / integral(occupied, 0.0)
    assert close(ratio, F_fermi[eta], 1e-7)

# Second lower-valley subband, and upper-valley electrons in the total
second = 100.0
dos_ratio = 4.0
boltzmann = lambda e: np.exp(-e)
F_second = 2 * F_abs / (1 + np.exp(-second / kT))
total_two = integral(boltzmann, 0.0) + integral(boltzmann, second / kT)
tail_two = 2 * integral(boltzmann, x)
assert second < threshold
assert close(tail_two / total_two, F_second, 1e-7)
F_total = F_abs / (1 + dos_ratio * np.exp(-splitting / kT))
total_all = (integral(boltzmann, 0.0)
             + dos_ratio * integral(boltzmann, splitting / kT))
assert close(integral(boltzmann, x) / total_all, F_total, 1e-7)

# Temperatures between which the fraction rounds to 0.3 percent
T_window = []
for fraction in (0.0025, 0.0035):
    T_edge = threshold / (k_meV * np.log(1 / fraction))
    numeric = integral(boltzmann, threshold / (k_meV * T_edge))
    assert close(numeric, fraction, 1e-7)
    T_window.append(T_edge)
assert T_window[0] < temperature < T_window[1]
assert round(100 * F_grid, 1) == 0.3

print(f"valley splitting: {splitting / 1000:.2f} eV")
print(f"phonon energy: {phonon:.0f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.3f} meV")
print(f"threshold for upward absorption: {threshold:.0f} meV")
print(f"threshold / kT: {x:.4f} (dimensionless)")
print(f"eligible fraction, absorption, formula: {100 * F_abs:.4f} percent")
print(f"eligible fraction, absorption, k sum: {100 * F_grid:.4f} percent")
print(f"one eligible electron in: {1 / F_abs:.0f} electrons")
print(f"threshold for upward emission: {threshold_em:.0f} meV")
print(f"eligible fraction, emission: {100 * F_em:.5f} percent")
print(f"phonon occupation N: {N:.4f} (dimensionless)")
print(f"relative upward absorption rate N*F_abs: {N * F_abs:.3e}")
print(f"relative upward emission rate (N+1)*F_em: {(N + 1) * F_em:.3e}")
print(f"absorption / emission rate, formula: {np.exp(phonon / kT):.3f}")
print(f"absorption / emission rate, double sum: {up_abs / up_em:.3f}")
print(f"up absorption / down emission, double sum: {up_abs / down_em:.4f}")
for T in (77.0, 250.0, 350.0, 400.0):
    value = 100 * np.exp(-threshold / (k_meV * T))
    print(f"eligible fraction at {T:.0f} K: {value:.3g} percent")
print(f"rounds to 0.3 percent from: {T_window[0]:.1f} K")
print(f"rounds to 0.3 percent up to: {T_window[1]:.1f} K")
print(f"eligible fraction in a 3D gas: {100 * F_3d:.3f} percent")
print(f"3D fraction / 2D fraction: {F_3d / F_abs:.2f}")
for eta, value in F_fermi.items():
    print(f"Fermi gas, eta = {eta:.0f}: {100 * value:.4f} percent")
print(f"second lower-valley subband at: {second:.0f} meV")
print(f"fraction with second subband: {100 * F_second:.3f} percent")
print(f"upper / lower density-of-states ratio: {dos_ratio:.0f}")
print(f"fraction of electrons in both valleys: {100 * F_total:.4f} percent")
print("no test failed")
```

Output:

```
valley splitting: 0.20 eV
phonon energy: 47 meV
temperature: 300 K
thermal energy kT: 25.852 meV
threshold for upward absorption: 153 meV
threshold / kT: 5.9183 (dimensionless)
eligible fraction, absorption, formula: 0.2690 percent
eligible fraction, absorption, k sum: 0.2690 percent
one eligible electron in: 372 electrons
threshold for upward emission: 247 meV
eligible fraction, emission: 0.00709 percent
phonon occupation N: 0.1938 (dimensionless)
relative upward absorption rate N*F_abs: 5.213e-04
relative upward emission rate (N+1)*F_em: 8.463e-05
absorption / emission rate, formula: 6.160
absorption / emission rate, double sum: 6.160
up absorption / down emission, double sum: 1.0007
eligible fraction at 77 K: 9.68e-09 percent
eligible fraction at 250 K: 0.0823 percent
eligible fraction at 350 K: 0.626 percent
eligible fraction at 400 K: 1.18 percent
rounds to 0.3 percent from: 296.3 K
rounds to 0.3 percent up to: 314.0 K
eligible fraction in a 3D gas: 0.796 percent
3D fraction / 2D fraction: 2.96
Fermi gas, eta = -3: 0.2756 percent
Fermi gas, eta = 0: 0.3875 percent
second lower-valley subband at: 100 meV
fraction with second subband: 0.527 percent
upper / lower density-of-states ratio: 4
fraction of electrons in both valleys: 0.2685 percent
no test failed
```
